**Strong-screening Born mobility of a two-dimensional electron layer**

The program tests $\mu_0=g^2e/(4\pi^2\hbar N)$, where $g$ is the spin times valley degeneracy, $N$ the areal density of in-plane charges, $e$ the elementary charge and $\hbar$ the reduced Planck constant. It asserts that a golden-rule sum over final momenta and a matrix solution of the Boltzmann equation both reproduce this limit, the latter for several masses, permittivities, degeneracies and charge densities. It also asserts the constant static response below $2k_F$, with $k_F$ the Fermi wave number, the first finite-screening correction and the effect of an elliptical mass. Phase shifts from the radial Schrödinger equation are asserted to agree with the Born rate and with the phase sum $-\pi/g$ at weak coupling. For $g=4$ and $N=10^{11}\ \mathrm{cm^{-2}}$ the output gives 6157 cm²/Vs. For the silicon example, finite screening raises the Born value to 8313 cm²/Vs. Full scattering in the Thomas–Fermi potential, with the screening form $1/(q+q_{TF})$ used at all wave numbers $q$ and $q_{TF}$ the Thomas–Fermi wave number, gives about 29 600 cm²/Vs for repulsive and 3900 cm²/Vs for attractive charges. This model ignores the weaker static response above $2k_F$, which would change the repulsive value most. The Born limit is therefore a reference value and not a device prediction.

## Numerical check

```python
"""Result under test: for strongly screened Born scattering by in-plane charges,
    mobility = g**2 * e / (4*pi**2 * hbar * N),
with g = spin times valley degeneracy and N = charges per area.
The layer is thin, degenerate and isotropic; scattering stays within a valley.
Internal units are Gaussian atomic units: e = hbar = electron mass = 1.
m: band mass, kappa: mean permittivity, n: electrons per area,
kf: Fermi wave number, qtf: Thomas-Fermi screening wave number.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jv, yv, y0, struve

pi = np.pi
BOHR = const.value("Bohr radius")
AREA = (100 * BOHR)**2                 # cm^-2 to inverse square bohr
NM = 1e-9 / BOHR                       # one nanometre in bohr
MOB = const.e * BOHR**2 / const.hbar * 1e4
HARTREE = const.value("Hartree energy")


def limit_mobility(g, charges_cm2):
    """Derived formula evaluated in SI, returned in cm^2/Vs."""
    return g**2 * const.e / (4 * pi**2 * const.hbar * charges_cm2 * 1e4) * 1e4


def fermi_k(g, n_cm2):
    return np.sqrt(4 * pi * n_cm2 * AREA / g)


def boltzmann_mobility(mx, my, kappa, g, n_cm2, charges_cm2, points=400):
    """Solve the linear collision equation on an elliptical Fermi line."""
    md = np.sqrt(mx * my)
    kf = fermi_k(g, n_cm2)
    d1 = md / (2 * pi)
    phi = 2 * pi * (np.arange(points) + 0.5) / points
    kx = kf * np.sqrt(mx / md) * np.cos(phi)
    ky = kf * np.sqrt(my / md) * np.sin(phi)
    q = np.hypot(kx[:, None] - kx, ky[:, None] - ky)
    potential = 2 * pi / (kappa * q + 2 * pi * g * d1)
    rates = 2 * pi * charges_cm2 * AREA * d1 * potential**2 / points
    collision = np.diag(rates.sum(axis=1)) - rates
    velocity = kx / mx
    # The added constant matrix selects the solution with no density change.
    shift = collision + rates.mean()
    response = np.linalg.solve(shift, velocity)
    return g * d1 * np.mean(velocity * response) / (n_cm2 * AREA) * MOB


def angular_mobility(m, kf, charges_cm2, potential):
    """Relaxation-time mobility for an isotropic valley and any V(q)."""
    theta = pi * (np.arange(2000) + 0.5) / 2000
    v = potential(2 * kf * np.sin(theta / 2))
    rate = charges_cm2 * AREA * m * np.mean(v**2 * (1 - np.cos(theta)))
    return MOB / (m * rate)


def thermal_mobility(m, kappa, g, n_cm2, charges_cm2, temperature):
    """Born mobility with finite-temperature static Lindhard screening."""
    n = n_cm2 * AREA
    dos = g * m / (2 * pi)
    kt = const.k * temperature / HARTREE
    ef = n / dos
    chem = ef + kt * np.log(-np.expm1(-ef / kt))
    # Equal-probability samples of the thermal weight -df/dE.
    p = (np.arange(4000) + 0.5) / 4000
    energy = np.maximum(chem + kt * np.log(p / (1 - p)), 0)
    k = np.sqrt(2 * m * energy)
    qgrid = np.linspace(1e-9, 2.001 * k.max(), 600)
    ratio = 2 * k[None, :] / qgrid[:, None]
    response = dos * np.mean(1 - np.sqrt(np.maximum(1 - ratio**2, 0)), axis=1)
    theta = pi * (np.arange(200) + 0.5) / 200
    q = 2 * k[:, None] * np.sin(theta / 2)
    v = 2 * pi / (kappa * q + 2 * pi * np.interp(q, qgrid, response))
    rate = charges_cm2 * AREA * m * np.mean(v**2 * (1 - np.cos(theta)), axis=1)
    mobility = dos / (m * n) * np.mean(energy / rate) * MOB
    return mobility, response[0] / dos, -np.expm1(-ef / kt)


def phase_shifts(qtf_over_kf, g, strength, dx=0.002, lmax=20):
    """Radial Schroedinger phases, lengths in 1/kf; strength 1 is repulsive."""
    x = np.arange(np.log(1e-5), np.log(40.0), dx)
    r = np.exp(x)
    z = qtf_over_kf * r
    near = z < 30
    shape = np.empty_like(z)
    zn, zf = z[near], z[~near]
    shape[near] = 1 - zn * pi / 2 * (struve(0, zn) - y0(zn))
    shape[~near] = zf**-2 - 9 * zf**-4 + 225 * zf**-6 - 11025 * zf**-8
    coupling = strength * 2 * qtf_over_kf / g
    orders = np.arange(lmax + 1)
    f = orders**2 + (r * coupling * shape - r**2)[:, None]
    w = 1 - dx**2 * f / 12
    wave = np.empty_like(f)
    for i in (0, 1):
        wave[i] = r[i]**orders * (1 + coupling * r[i] / (2 * orders + 1))
    for i in range(1, len(r) - 1):
        wave[i + 1] = ((12 - 10 * w[i]) * wave[i] - w[i - 1] * wave[i - 1]) / w[i + 1]
    j = len(r) - 1 - int(0.03 / dx)
    ratio = wave[j] / wave[-1]
    top = jv(orders, r[j]) - ratio * jv(orders, r[-1])
    bottom = yv(orders, r[j]) - ratio * yv(orders, r[-1])
    return np.arctan(top / bottom)


def transport_sum(delta):
    return np.sum(np.sin(delta[:-1] - delta[1:])**2)


def born_factor(s):
    """Rate relative to its strong-screening value; s = 2 kf / qtf."""
    theta = pi * (np.arange(4000) + 0.5) / 4000
    return np.mean((1 - np.cos(theta)) / (1 + s * np.sin(theta / 2))**2)


# Planar Coulomb transform from the integral definition.
hankel = mp.quadosc(lambda r: mp.besselj(0, 0.7 * r), [0, mp.inf], omega=0.7)
assert abs(float(hankel) - 1 / 0.7) < 1e-6

# Static response divided by density of states, lengths in 1/kf.
for q in (0.3, 1.0, 1.8):
    value = quad(lambda x: np.sqrt(1 - x * x), -1, 1,
                 weight="cauchy", wvar=-q / 2)[0] * 2 / (pi * q)
    assert abs(value - 1) < 1e-5
outside = quad(lambda x: np.sqrt(1 - x * x) / (x + 1.5), -1, 1)[0] * 2 / (3 * pi)
assert outside < 0.9

# Golden-rule rate by a broadened sum over final momenta, with m = kf = 1.
step, width, test_density, kappa_test = 0.005, 0.02, 1e-3, 1e-5
axis = np.arange(-1.3, 1.3, step) + step / 2
kx, ky = np.meshgrid(axis, axis)
delta_e = np.exp(-((kx**2 + ky**2 - 1) / 2 / width)**2 / 2) / (width * np.sqrt(2 * pi))
for g in (2, 4):
    v = 2 * pi / (kappa_test * np.hypot(kx - 1, ky) + g)
    weight = v**2 * (1 - kx / np.hypot(kx, ky)) * delta_e
    rate = 2 * pi * test_density * weight.sum() * step**2 / (4 * pi**2)
    assert abs(rate / (4 * pi**2 * test_density / g**2) - 1) < 2e-3

# Full Boltzmann solution: vary mass, permittivity, degeneracy and charge count.
strong_values = []
for m, kappa, g, charges in ((0.19, 7.8, 4, 1e11), (0.8, 12.0, 4, 1e11),
                             (0.4, 3.0, 4, 1e11), (0.3, 9.0, 2, 3e11)):
    value = boltzmann_mobility(m, m, kappa, g, 1e4, charges)
    assert abs(value / limit_mobility(g, charges) - 1) < 1e-3
    if g == 4:
        strong_values.append(value)
aniso_x = boltzmann_mobility(0.8, 0.2, 7.8, 4, 1e4, 1e11)
aniso_y = boltzmann_mobility(0.2, 0.8, 7.8, 4, 1e4, 1e11)
assert abs(aniso_x / limit_mobility(4, 1e11) - np.sqrt(0.2 / 0.8)) < 1e-3
assert abs(aniso_y / limit_mobility(4, 1e11) - np.sqrt(0.8 / 0.2)) < 3e-3

# Rough cryogenic Si(100) MOS parameters.
m, kappa_si, kappa_ox, g = 0.19, 11.7, 3.9, 4
n_cm2, charges_cm2, temperature, mean_depth_nm = 1e12, 1e11, 4.2, 3.0
kappa = (kappa_si + kappa_ox) / 2
kf, qtf = fermi_k(g, n_cm2), g * m / kappa
s = 2 * kf / qtf
mu0 = limit_mobility(g, charges_cm2)
mu_born = boltzmann_mobility(m, m, kappa, g, n_cm2, charges_cm2)
mu_fine = boltzmann_mobility(m, m, kappa, g, n_cm2, charges_cm2, 800)
assert abs(mu_born / mu_fine - 1) < 1e-3
thin = angular_mobility(m, kf, charges_cm2, lambda q: 2 * pi / (kappa * (q + qtf)))
assert abs(thin / mu_fine - 1) < 1e-3
small_n = n_cm2 * (0.01 / s)**2
small_s_mu = boltzmann_mobility(m, m, kappa, g, small_n, charges_cm2, 800)
assert abs((small_s_mu / mu0 - 1) / (16 * 0.01 / (3 * pi)) - 1) < 0.03
kfl = kf**2 * strong_values[0] / MOB
assert abs(kfl / (g * n_cm2 / (pi * charges_cm2)) - 1) < 1e-3
n_low = pi * charges_cm2 / g
n_high = g * qtf**2 / (16 * pi) / AREA
edge_s = 2 * fermi_k(g, n_high) / qtf
assert abs(edge_s - 1) < 1e-10
tau_ps = mu0 * 1e-4 * m * const.m_e / const.e * 1e12
ef_mev = kf**2 / (2 * m) * HARTREE / const.e * 1000

# Finite layer: density b^3 z^2 exp(-b z)/2, including the oxide image.
b = 3 / (mean_depth_nm * NM)
t = np.linspace(0, 40, 901)
weights = t**2 * np.exp(-t)
weights /= weights.sum()
image = (kappa_si - kappa_ox) / (kappa_si + kappa_ox)


def layer_mobility(charge_depth, inverse_width):
    """Charge depth is measured in units of 1/inverse_width."""
    qs = np.linspace(0, 2 * kf, 25)
    vs = []
    for q in qs:
        u = q / inverse_width
        overlap = weights @ np.exp(-u * np.abs(t[:, None] - t)) @ weights
        surface = weights @ np.exp(-u * t)
        assert abs(surface - (1 + u)**-3) < 2e-4
        assert abs(overlap - (8 + 9*u + 3*u*u) / (8 * (1 + u)**3)) < 5e-4
        form = kappa / kappa_si * (overlap + image * surface**2)
        direct = weights @ np.exp(-u * np.abs(t - charge_depth))
        source = kappa / kappa_si * (direct + image * np.exp(-u * charge_depth) * surface)
        vs.append(2 * pi * source / (kappa * (q + qtf * form)))
    return angular_mobility(m, kf, charges_cm2, lambda q: np.interp(q, qs, vs))


assert abs(layer_mobility(0, b * 1e5) / mu_fine - 1) < 2e-3
mu_interface = layer_mobility(0, b)
mu_centre = layer_mobility(3, b)

# Thermal occupation and screening in one subband, without phonons.
# At 77 and 300 K a real Si layer also fills higher subbands and other valleys.
cold = thermal_mobility(m, kappa, g, n_cm2, charges_cm2, 0.05)
assert abs(cold[0] / mu_fine - 1) < 0.01
thermal = {}
for temp in (temperature, 77.0, 300.0):
    value, sampled, expected = thermal_mobility(m, kappa, g, n_cm2, charges_cm2, temp)
    assert abs(sampled / expected - 1) < 3e-3
    thermal[temp] = value

# Exact scattering from the Thomas-Fermi potential, 1/(q + qtf) at all q.
# The weaker static response above 2 kf is not included.
ratio = qtf / kf
weak = 0.02
plus, minus = phase_shifts(ratio, g, weak), phase_shifts(ratio, g, -weak)
weak_sum = (transport_sum(plus) + transport_sum(minus)) / (2 * weak**2)
born_sum = (pi / g)**2 * born_factor(s)
assert abs(weak_sum / born_sum - 1) < 5e-3
odd = (plus - minus) / (2 * weak)
phase_total = odd[0] + 2 * odd[1:].sum()
# Omitted high partial waves and the distant potential tail cost below 1 percent.
assert abs(-phase_total / (pi / g) - 1) < 0.01
exact = {}
for sign in (1, -1):
    total = transport_sum(phase_shifts(ratio, g, sign))
    exact[sign] = MOB / (4 * charges_cm2 * AREA * total)
coarse = MOB / (4 * charges_cm2 * AREA * transport_sum(phase_shifts(ratio, g, 1, 0.004)))
mesh_shift = abs(coarse / exact[1] - 1) * 100
assert mesh_shift < 0.1
many = 40
for sign in (1, -1):
    many_ratio = ((pi / many)**2 * born_factor(s)
                  / transport_sum(phase_shifts(ratio, many, sign)))
    assert abs(many_ratio - 1) < abs(exact[sign] / mu_fine - 1)
friedel_factor = (pi / g)**2 / np.sin(pi / g)**2

# Intervalley envelope estimate, unit Bloch overlap, smallest valley separation.
lattice_nm, valley_fraction = 0.543, 0.85
valley_q = 2 * (1 - valley_fraction) * 2 * pi / (lattice_nm * NM)
z = np.linspace(0, 30 * NM, 6001)
density = b**3 * z**2 * np.exp(-b * z) / 2
wave = density * np.exp(1j * valley_q * z) * (z[1] - z[0])
largest = max(abs(np.sum(wave * np.exp(-kf * abs(z - z0))))
              for z0 in np.linspace(0, 8 * NM, 81))
intervalley = (largest * kappa / kappa_si * qtf / kf)**2

# Rough GaAs-like light-mass comparison.
m_ga, kappa_ga, g_ga = 0.067, 12.9, 2
qtf_ga = g_ga * m_ga / kappa_ga
s_ga = 2 * fermi_k(g_ga, n_cm2) / qtf_ga
mu_ga = boltzmann_mobility(m_ga, m_ga, kappa_ga, g_ga, n_cm2, charges_cm2, 800)
high_ga = g_ga * qtf_ga**2 / (16 * pi) / AREA

print(f"Si in-plane mass (rough): {m:.3f} m_e")
print(f"Si, oxide, mean permittivity: {kappa_si:.1f}, {kappa_ox:.1f}, {kappa:.1f}")
print(f"Total degeneracy: {g}")
print(f"Electron density: {n_cm2:.2e} cm^-2")
print(f"Charge density: {charges_cm2:.2e} cm^-2")
print(f"Example temperature: {temperature:.1f} K")
print(f"Mean electron depth (rough): {mean_depth_nm:.1f} nm")
print(f"e/hbar: {const.e/const.hbar:.6e} 1/(V s)")
print(f"Strong-screening mobility: {mu0:.1f} cm^2/Vs")
print(f"Same mobility in SI: {mu0*1e-4:.5f} m^2/Vs")
print("Boltzmann limits, three materials:", *[f"{v:.1f}" for v in strong_values], "cm^2/Vs")
print(f"Limit scattering time: {tau_ps:.4f} ps")
print(f"Fermi wave number: {kf*NM:.4f} nm^-1")
print(f"Screening wave number: {qtf*NM:.4f} nm^-1")
print(f"Ratio s=2kF/qTF: {s:.4f}")
print(f"Fermi energy: {ef_mev:.3f} meV")
print(f"Fermi temperature: {ef_mev*1e-3*const.e/const.k:.1f} K")
print(f"Limit kF times mean free path: {kfl:.2f}")
print(f"Density window scales: {n_low:.2e} to {n_high:.2e} cm^-2")
print(f"First-order screening estimate: {mu0*(1+16*s/(3*pi)):.1f} cm^2/Vs")
print(f"Finite-screening Born mobility: {mu_fine:.1f} cm^2/Vs")
print(f"Boltzmann mesh shift: {abs(mu_born/mu_fine-1)*100:.5f} percent")
print(f"Thick layer, interface charges: {mu_interface:.1f} cm^2/Vs")
print(f"Thick layer, charges at mean depth: {mu_centre:.1f} cm^2/Vs")
for temp, value in thermal.items():
    print(f"Thin-layer Born mobility at {temp:.1f} K: {value:.1f} cm^2/Vs")
print(f"Beyond Born, repulsive charge: {exact[1]:.1f} cm^2/Vs")
print(f"Beyond Born, attractive charge: {exact[-1]:.1f} cm^2/Vs")
print(f"Radial mesh shift: {mesh_shift:.5f} percent")
print(f"Born phase sum, repulsive: {phase_total:.4f} rad")
print(f"Friedel value -pi/g: {-pi/g:.4f} rad")
print(f"Single-s-wave Friedel factor: {friedel_factor:.4f}")
print(f"Valley separation used: {valley_q*NM:.3f} nm^-1")
print(f"Intervalley rate estimate: {intervalley*100:.3f} percent of limit rate")
print(f"Limit with one valley (g=2): {limit_mobility(2, charges_cm2):.1f} cm^2/Vs")
print(f"Mass ratio 4, heavy direction: {aniso_x:.1f} cm^2/Vs")
print(f"Mass ratio 4, light direction: {aniso_y:.1f} cm^2/Vs")
print(f"GaAs-like mass, permittivity, g: {m_ga:.3f} m_e, {kappa_ga:.1f}, {g_ga}")
print(f"GaAs-like ratio 2kF/qTF: {s_ga:.3f}")
print(f"GaAs-like upper density scale: {high_ga:.2e} cm^-2")
print(f"GaAs-like lower density scale: {pi*charges_cm2/g_ga:.2e} cm^-2")
print(f"GaAs-like Born mobility: {mu_ga:.1f} cm^2/Vs")
print("success")
```

Printed output:

```
Si in-plane mass (rough): 0.190 m_e
Si, oxide, mean permittivity: 11.7, 3.9, 7.8
Total degeneracy: 4
Electron density: 1.00e+12 cm^-2
Charge density: 1.00e+11 cm^-2
Example temperature: 4.2 K
Mean electron depth (rough): 3.0 nm
e/hbar: 1.519267e+15 1/(V s)
Strong-screening mobility: 6157.4 cm^2/Vs
Same mobility in SI: 0.61574 m^2/Vs
Boltzmann limits, three materials: 6157.6 6157.4 6157.4 cm^2/Vs
Limit scattering time: 0.6652 ps
Fermi wave number: 0.1772 nm^-1
Screening wave number: 1.8413 nm^-1
Ratio s=2kF/qTF: 0.1925
Fermi energy: 6.300 meV
Fermi temperature: 73.1 K
Limit kF times mean free path: 12.73
Density window scales: 7.85e+10 to 2.70e+13 cm^-2
First-order screening estimate: 8169.8 cm^2/Vs
Finite-screening Born mobility: 8312.8 cm^2/Vs
Boltzmann mesh shift: 0.00000 percent
Thick layer, interface charges: 12393.6 cm^2/Vs
Thick layer, charges at mean depth: 9312.9 cm^2/Vs
Thin-layer Born mobility at 4.2 K: 7475.9 cm^2/Vs
Thin-layer Born mobility at 77.0 K: 2280.1 cm^2/Vs
Thin-layer Born mobility at 300.0 K: 1939.0 cm^2/Vs
Beyond Born, repulsive charge: 29557.4 cm^2/Vs
Beyond Born, attractive charge: 3855.2 cm^2/Vs
Radial mesh shift: 0.00064 percent
Born phase sum, repulsive: -0.7829 rad
Friedel value -pi/g: -0.7854 rad
Single-s-wave Friedel factor: 1.2337
Valley separation used: 3.471 nm^-1
Intervalley rate estimate: 3.327 percent of limit rate
Limit with one valley (g=2): 1539.3 cm^2/Vs
Mass ratio 4, heavy direction: 3078.7 cm^2/Vs
Mass ratio 4, light direction: 12314.9 cm^2/Vs
GaAs-like mass, permittivity, g: 0.067 m_e, 12.9, 2
GaAs-like ratio 2kF/qTF: 2.554
GaAs-like upper density scale: 1.53e+11 cm^-2
GaAs-like lower density scale: 1.57e+11 cm^-2
GaAs-like Born mobility: 14144.3 cm^2/Vs
success
```
